# Why self-energy and vertex corrections cancel in the electron-gas polarizability: test program

```python
"""First order in W: self-energy (SE) and vertex (V) parts of the polarizability.

Result under test, homogeneous electron gas at fixed density:
  * the f-sum weights of SE and V cancel at every q;
  * screened static W: SE and V are O(q^2) at fixed frequency, sum O(q^4);
  * dynamic W: SE and V are O(1), their sum is O(q^2), given by a force formula.
Units: hbar = 1, momentum k_F, energy E_F, hence mass 1/2 and energy k^2.
P is in k_F^3/E_F; P -> S/z^2 at large complex frequency z defines the weight S.
W(p, i nu) = W_TF(p) + B(p) nu^2/(nu^2 + Omega^2), B(p) = B0 exp(-p^2).
W is held fixed; q lies along the axis of cylindrical momentum coordinates.
"""
import numpy as np
from scipy.constants import physical_constants
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import expit, i0e

pi = np.pi
rs, T, Omega = 4.0, 0.25, 2.0
kf_a0 = (9 * pi / 4) ** (1 / 3) / rs
fermi_eV = kf_a0 ** 2 * physical_constants["Rydberg constant times hc in eV"][0]
e2 = 2 / kf_a0
kappa2 = 4 / (pi * kf_a0)
density = 1 / (3 * pi ** 2)
B0 = 4 * pi * e2 / kappa2


def fermi(x):
    return expit(-x / T)


def fermi_slope(x):
    return -expit(x / T) * expit(-x / T) / T


def radial_density(mu):
    return quad(lambda k: k * k * fermi(k * k - mu) / pi ** 2, 0, 6)[0]


mu = brentq(lambda x: radial_density(x) - density, 0.2, 1.5)

# Cylindrical momentum grid, azimuth integrated analytically in the kernels.
kmax, nz, nr = 4.4, 44, 36
step = 2 * kmax / nz
kz = -kmax + step * (np.arange(nz) + 0.5)
x, w = np.polynomial.legendre.leggauss(nr)
kr, wr = kmax * (x + 1) / 2, kmax * w / 2
weight = (np.ones(nz)[:, None] * step * kr * wr / (4 * pi ** 2))[:, :, None]
Z, R = [a.ravel() for a in np.meshgrid(kz, kr, indexing="ij")]
A = (Z[:, None] - Z) ** 2 + R[:, None] ** 2 + R ** 2 + kappa2
kernel_tf = 4 * pi * e2 / np.sqrt(A ** 2 - (2 * R[:, None] * R) ** 2)
gauss_z = B0 * np.exp(-(kz[:, None] - kz) ** 2)
gauss_r = np.exp(-(kr[:, None] - kr) ** 2) * i0e(2 * kr[:, None] * kr)


def apply_tf(F):
    return (kernel_tf @ (weight * F).reshape(nz * nr, -1)).reshape(F.shape)


def apply_b(F):
    g = np.matmul(gauss_r, weight * F)
    return (gauss_z @ g.reshape(nz, -1)).reshape(F.shape)


def total(F):
    return np.sum(weight * F, axis=(0, 1))


def energies(q):
    lo = (kz[:, None] - q / 2) ** 2 + kr ** 2 - mu
    hi = (kz[:, None] + q / 2) ** 2 + kr ** 2 - mu
    return lo[:, :, None], hi[:, :, None]


def bubble(q, z):
    lo, hi = energies(q)
    return 2 * total((fermi(lo) - fermi(hi)) / (z + lo - hi))


def bubble_change(q, z, d_lo, d_hi):
    """First-order change of the bubble when level energies move by d."""
    lo, hi = energies(q)
    den = z + lo - hi
    first = (fermi_slope(lo) * d_lo - fermi_slope(hi) * d_hi) / den
    second = (fermi(lo) - fermi(hi)) * (d_lo - d_hi) / den ** 2
    return 2 * total(first - second)


def static_diagrams(q, z, apply, fixed_density=True):
    z = np.atleast_1d(z)
    lo, hi = energies(q)
    s_lo, s_hi = -apply(fermi(lo)), -apply(fermi(hi))
    shift = 0.0
    if fixed_density:
        slope = fermi_slope(lo)
        shift = total(slope * s_lo)[0] / total(slope)[0]
    se = bubble_change(q, z, s_lo - shift, s_hi - shift)
    pair = (fermi(lo) - fermi(hi)) / (z + lo - hi)
    return se, -2 * total(pair * apply(pair))


n_bose = 1 / np.expm1(Omega / T)


def boson_sigma(xi, eps):
    """Self-energy from the part -B Omega^2/(nu^2 + Omega^2) of W."""
    f = fermi(xi)
    s = (n_bose + 1 - f) / (1j * eps - xi - Omega)
    s = s + (n_bose + f) / (1j * eps - xi + Omega)
    return apply_b(Omega / 2 * s)


half = 300
eps0 = (2 * np.arange(-half, half) + 1) * pi * T
xi0 = energies(0.0)[0]
G0 = 1 / (1j * eps0 - xi0)
boson_shift = (T * np.sum(total(G0 ** 2 * boson_sigma(xi0, eps0))).real
               / total(fermi_slope(xi0))[0])
idx = np.arange(2 * half)
nu_diff = 2 * pi * T * (idx[:, None] - idx)
D = -Omega ** 2 / (nu_diff ** 2 + Omega ** 2)


def boson_diagrams(q, m):
    """SE and V from explicit Matsubara sums, external frequency 2 pi T m."""
    n = np.arange(-half, half) - m // 2
    e_lo = (2 * n + 1) * pi * T
    e_hi = e_lo + 2 * pi * T * m
    lo, hi = energies(q)
    g_lo, g_hi = 1 / (1j * e_lo - lo), 1 / (1j * e_hi - hi)
    pair = g_lo * g_hi
    dressed = g_lo * boson_sigma(lo, e_lo) + g_hi * boson_sigma(hi, e_hi)
    se = 2 * T * np.sum(total(pair * dressed)).real
    se += bubble_change(q, 2j * pi * T * m, -boson_shift, -boson_shift)[0].real
    field = apply_b(pair)
    field = np.matmul(field.real, D) + 1j * np.matmul(field.imag, D)
    return se, -2 * T ** 2 * np.sum(total(pair * field)).real


# Grid against one-dimensional radial quadrature.
assert abs(2 * total(fermi(xi0))[0] / density - 1) < 1e-4
xk, wk = np.polynomial.legendre.leggauss(120)
krad, wrad = 2 * (xk + 1), 2 * wk


def radial_bubble(p, nu):
    p, nu = p[:, None, None], nu[None, :, None]
    ratio = (((p * p - 2 * krad * p) ** 2 + nu ** 2)
             / ((p * p + 2 * krad * p) ** 2 + nu ** 2))
    return np.sum(wrad * krad * fermi(krad ** 2 - mu) * np.log(ratio) / 2,
                  axis=2) / (2 * pi ** 2 * p[:, :, 0])


omega = 2 * pi * T
p0_grid = bubble(0.4, 1j * omega)[0].real
p0_radial = radial_bubble(np.array([0.4]), np.array([omega]))[0, 0]
assert abs(p0_grid / p0_radial - 1) < 1e-3

# Static W: f-sum weights by quadrature along a line above the real axis.
q_sum, n_theta = 0.4, 200
theta = -pi / 2 + (np.arange(n_theta) + 0.5) * pi / n_theta
z_line = 0.5j + np.tan(theta)
jac = pi / n_theta / np.cos(theta) ** 2
se_line, v_line = static_diagrams(q_sum, z_line, apply_tf)
S_se = -np.sum(jac * (z_line * se_line).imag) / pi
S_v = -np.sum(jac * (z_line * v_line).imag) / pi
S_0 = -np.sum(jac * (z_line * bubble(q_sum, z_line)).imag) / pi
lo, hi = energies(q_sum)
df = fermi(lo) - fermi(hi)
X = 2 * total(df * apply_tf(df))[0]
assert abs(S_0 / (2 * density * q_sum ** 2) - 1) < 2e-3
assert abs(S_se / X - 1) < 5e-3 and abs(S_v / X + 1) < 5e-3

# Static W: powers of q at fixed frequency.
static = {}
for q in (0.05, 0.1, 0.2, 0.4):
    a, b = static_diagrams(q, 1j * omega, apply_tf)
    static[q] = (a[0].real, b[0].real, (a + b)[0].real)
power_se = np.log2(static[0.1][0] / static[0.05][0])
power_sum = np.log2(abs(static[0.1][2] / static[0.05][2]))
assert abs(power_se - 2) < 0.15 and abs(power_sum - 4) < 0.3
lo, hi = energies(0.05)
df = fermi(lo) - fermi(hi)
moment_only = -2 * total(df * apply_tf(df))[0] / omega ** 2
assert abs(static[0.05][0] / moment_only - 1) < 0.05

# Zero temperature: three roads to the exchange shift of the f-sum weight.
a = 2 + kappa2
w1 = 4 * pi * e2 * (a / 4 * np.log((a + 2) / (a - 2)) - 1)
ratio_surface = w1 / (8 * pi ** 2)


def exchange(k):
    def integrand(p):
        return p / (2 * k) * np.log(((k + p) ** 2 + kappa2)
                                    / ((k - p) ** 2 + kappa2))
    return -e2 / pi * quad(integrand, 0, 1, epsabs=1e-12)[0] * 2 / 2


ratio_slope = (exchange(1.001) - exchange(0.999)) / 0.002 / 2


def real_space(r):
    rho = (np.sin(r) - r * np.cos(r)) / (2 * pi ** 2 * r ** 3)
    return r ** 3 * e2 * np.exp(-np.sqrt(kappa2) * r) * rho ** 2


ratio_space = 8 * pi / 3 * quad(real_space, 1e-3, 30)[0] / (2 * density)
assert abs(ratio_slope / ratio_surface - 1) < 1e-3
assert abs(ratio_space / ratio_surface - 1) < 1e-3

# Opposite limit, frequency zero before q: compressibility, no cancellation.
free_mu = static_diagrams(0.01, 0.0, apply_tf, fixed_density=False)


def density_change(d):
    y = xi0 - d
    return -2 * total(fermi_slope(y) * apply_tf(fermi(y)))[0]


compress = -(density_change(1e-3) - density_change(-1e-3)) / 2e-3
assert abs((free_mu[0] + free_mu[1])[0].real / compress - 1) < 1e-2
se_stat, v_stat = [y[0].real for y in static_diagrams(0.01, 0.0, apply_tf)]
p0_stat = bubble(0.01, 0.0)[0].real
assert abs(se_stat + v_stat) > 0.5 * abs(v_stat)

# Dynamic W: separate energy and force formulas from radial integrals.
xp, wp = np.polynomial.legendre.leggauss(40)
p, wp = 2.5 * (xp + 1), 2.5 * wp
nus = 2 * pi * T * np.arange(-300, 302)
p0_table = radial_bubble(p, nus)
D_nu = -Omega ** 2 / (nus[:-1] ** 2 + Omega ** 2)
B_p = B0 * np.exp(-p ** 2)
u_c = -0.5 * np.sum(wp * p ** 2 / (2 * pi ** 2) * B_p
                    * (T * p0_table[:, :-1] @ D_nu))
force = T * (p0_table[:, 1:] - p0_table[:, :-1]) @ D_nu
c_force = -4 / omega ** 4 * np.sum(wp * p ** 4 / (6 * pi ** 2) * B_p * force)

boson = {q: boson_diagrams(q, 1) for q in (0.0, 0.1, 0.2)}
residue = sum(boson[0.0])
assert abs(residue) < 1e-3 * abs(boson[0.0][0])
c1 = (sum(boson[0.1]) - residue) / 0.01
c2 = (sum(boson[0.2]) - residue) / 0.04
c_diagrams = (4 * c1 - c2) / 3
assert abs(c_diagrams / c_force - 1) < 0.02


def tail(q):
    """Limit of omega^2 P at large omega, leading correction removed."""
    y = [np.array(boson_diagrams(q, m)) * (2 * pi * T * m) ** 2
         for m in (32, 64)]
    return (4 * y[1] - y[0]) / 3


tail_0, tail_q = tail(0.0), tail(0.4)
assert abs(tail_0[0] / (4 * u_c) - 1) < 0.02
assert abs(tail_q.sum()) < 0.02 * abs(tail_q[0])

dynamic = {}
for q in (0.0, 0.1, 0.2):
    s1 = static_diagrams(q, 1j * omega, apply_tf)
    s2 = static_diagrams(q, 1j * omega, apply_b)
    dynamic[q] = [(s1[i] + s2[i])[0].real + boson[q][i] for i in (0, 1)]

print("P unit: k_F^3/E_F; S unit: k_F^3 E_F; q unit: k_F")
print(f"r_s = {rs:.1f}; E_F = {fermi_eV:.4f} eV; k_F a0 = {kf_a0:.4f}")
print(f"temperature = {T:.2f} E_F; chemical potential = {mu:.5f} E_F")
print(f"density = {density:.6f} k_F^3; e^2 = {e2:.4f} E_F/k_F")
print(f"Thomas-Fermi wavevector = {np.sqrt(kappa2):.4f} k_F")
print(f"plasma frequency = {np.sqrt(8 * pi * e2 * density):.4f} E_F")
print(f"imaginary frequency used = {omega:.4f} E_F")
print("STATIC W, f-sum weights from frequency quadrature")
print(f"q = {q_sum}: S_0 = {S_0:.6f}, n q^2/m = {2*density*q_sum**2:.6f}")
print(f"S_SE = {S_se:.4e}, S_V = {S_v:.4e}, X = {X:.4e}")
print(f"S_SE/S_0 = {100 * S_se / S_0:.3f} %")
print("STATIC W, imaginary frequency: q, P0, SE, V, sum, |sum/SE|")
for q, (se, v, s) in static.items():
    p0 = bubble(q, 1j * omega)[0].real
    print(f"{q:.2f} {p0:.4e} {se:.4e} {v:.4e} {s:.3e} {abs(s/se):.4f}")
print(f"power of q: SE {power_se:.3f}, sum {power_sum:.3f}")
print("ZERO TEMPERATURE, small q: X/(n q^2/m)")
print(f"Fermi-surface formula = {100 * ratio_surface:.4f} %")
print(f"exchange-energy slope = {100 * ratio_slope:.4f} %")
print(f"real-space integral   = {100 * ratio_space:.4f} %")
print("STATIC LIMIT, zero frequency, q = 0.01")
print(f"P0 = {p0_stat:.5f}, SE = {se_stat:.5f}, V = {v_stat:.5f}")
print(f"(SE + V)/P0 = {100 * (se_stat + v_stat) / p0_stat:.2f} %")
print("fixed chemical potential, same limit:")
print(f"SE + V = {(free_mu[0]+free_mu[1])[0].real:.6f}")
print(f"minus d(density change)/d(mu) = {compress:.6f}")
print(f"DYNAMIC W: Omega = {Omega:.1f} E_F, B0 = {B0:.4f} E_F/k_F^3")
print("full W, imaginary frequency: q, SE, V, sum")
for q, (se, v) in dynamic.items():
    print(f"{q:.2f} {se:.6e} {v:.6e} {se + v:.3e}")
print("boson part of W only:")
print(f"sum/q^2 at small q, diagrams = {c_diagrams:.5e} k_F/E_F")
print(f"sum/q^2 at small q, force    = {c_force:.5e} k_F/E_F")
share = c_force * omega ** 2 / (2 * density)
print(f"force remainder/(n/(m omega^2)) = {100 * share:.3f} %")
print(f"u_c = {u_c:.5e} k_F^3 E_F; 4 u_c = {4 * u_c:.5e} k_F^3 E_F")
print(f"omega^2 P tail, q = 0: SE {tail_0[0]:.5e}, V {tail_0[1]:.5e}")
print(f"omega^2 P tail, q = 0.4: SE {tail_q[0]:.5e}, V {tail_q[1]:.5e}")
print(f"tail of sum / tail of SE, q = 0.4: {tail_q.sum()/tail_q[0]:.1e}")
print("checks complete")
```

It prints:

```
P unit: k_F^3/E_F; S unit: k_F^3 E_F; q unit: k_F
r_s = 4.0; E_F = 3.1320 eV; k_F a0 = 0.4798
temperature = 0.25 E_F; chemical potential = 0.94262 E_F
density = 0.033774 k_F^3; e^2 = 4.1685 E_F/k_F
Thomas-Fermi wavevector = 1.6290 k_F
plasma frequency = 1.8810 E_F
imaginary frequency used = 1.5708 E_F
STATIC W, f-sum weights from frequency quadrature
q = 0.4: S_0 = 0.010808, n q^2/m = 0.010808
S_SE = 4.2732e-04, S_V = -4.2732e-04, X = 4.2732e-04
S_SE/S_0 = 3.954 %
STATIC W, imaginary frequency: q, P0, SE, V, sum, |sum/SE|
0.05 -6.8234e-05 -2.7416e-06 2.7210e-06 -2.066e-08 0.0075
0.10 -2.7052e-04 -1.0713e-05 1.0374e-05 -3.388e-07 0.0316
0.20 -1.0452e-03 -3.9096e-05 3.3978e-05 -5.118e-06 0.1309
0.40 -3.6812e-03 -1.1099e-04 4.6875e-05 -6.411e-05 0.5777
power of q: SE 1.966, sum 4.036
ZERO TEMPERATURE, small q: X/(n q^2/m)
Fermi-surface formula = 4.6069 %
exchange-energy slope = 4.6069 %
real-space integral   = 4.6069 %
STATIC LIMIT, zero frequency, q = 0.01
P0 = -0.04746, SE = 0.00171, V = -0.01333
(SE + V)/P0 = 24.48 %
fixed chemical potential, same limit:
SE + V = -0.017668
minus d(density change)/d(mu) = -0.017668
DYNAMIC W: Omega = 2.0 E_F, B0 = 19.7392 E_F/k_F^3
full W, imaginary frequency: q, SE, V, sum
0.00 -1.169010e-03 1.169005e-03 -4.752e-09
0.10 -1.149462e-03 1.152750e-03 3.288e-06
0.20 -1.091792e-03 1.100006e-03 8.213e-06
boson part of W only:
sum/q^2 at small q, diagrams = 3.73106e-04 k_F/E_F
sum/q^2 at small q, force    = 3.74363e-04 k_F/E_F
force remainder/(n/(m omega^2)) = 1.367 %
u_c = -3.25408e-03 k_F^3 E_F; 4 u_c = -1.30163e-02 k_F^3 E_F
omega^2 P tail, q = 0: SE -1.30383e-02, V 1.29768e-02
omega^2 P tail, q = 0.4: SE -1.30382e-02, V 1.29768e-02
tail of sum / tail of SE, q = 0.4: 4.7e-03
checks complete
```
